# Valley-orbit splitting of the donor 1s manifold in 4H-SiC

A substitutional donor in 4H-SiC binds an electron below a conduction band whose minima lie at the M points of the hexagonal Brillouin zone. Without coupling between valleys, each minimum carries its own hydrogen-like 1s state, all at one energy. The problem is to find what the coupling does to this manifold.

The assumptions are these. The lowest conduction band is nondegenerate at M, and its minima lie at M itself. The donor sits on a host site without distorting its surroundings beyond the symmetry of that site. Spin-orbit coupling is neglected, so spin only doubles every degeneracy quoted below.

## (a) How many valleys are there, and how does the site symmetry act on them?

**Solution.** Let \(\mathbf a_1,\mathbf a_2\) be the in-plane lattice vectors, at 120° to each other, and \(\mathbf b_1,\mathbf b_2\) the reciprocal vectors, at 60°. The hexagonal cross-section of the zone at \(k_z=0\) has six M points, at \(\pm\mathbf b_1/2\), \(\pm\mathbf b_2/2\) and \(\pm(\mathbf b_2-\mathbf b_1)/2\). The two members of each pair differ by a reciprocal lattice vector and denote the same Bloch state. There are therefore three valleys:

\[
\mathbf M_1=\tfrac12\mathbf b_1,\qquad \mathbf M_2=\tfrac12(\mathbf b_2-\mathbf b_1),\qquad \mathbf M_3=-\tfrac12\mathbf b_2\equiv\tfrac12\mathbf b_2 .
\]

The Si-C bilayers of 4H-SiC are stacked as ABCB, with lateral positions \(A=0\), \(B=(\mathbf a_1+2\mathbf a_2)/3\) and \(C=(2\mathbf a_1+\mathbf a_2)/3\). A rotation \(R\) by 120° about an A site takes \(\mathbf a_1\to\mathbf a_2\) and \(\mathbf a_2\to-\mathbf a_1-\mathbf a_2\), so that

\[
RB=\tfrac13(-2\mathbf a_1-\mathbf a_2)=B-\mathbf a_1-\mathbf a_2,\qquad
RC=\tfrac13(-\mathbf a_1+\mathbf a_2)=C-\mathbf a_1 .
\]

Each lateral position returns to itself up to a lattice vector. The same holds about B and C sites, because lateral offsets between layers are again 0, \(B\) or \(C\) up to lattice vectors. The vertical mirror containing \(\mathbf a_1+2\mathbf a_2\) takes \(\mathbf a_1\to-\mathbf a_1\) and \(\mathbf a_2\to\mathbf a_1+\mathbf a_2\). It leaves \(B\) fixed and sends \(C\) to \(C-\mathbf a_1\), so it is a symmetry too. A 180° rotation about a site exchanges the offsets \(B\) and \(C\) at fixed height and fails. Reversing the \(c\) axis fails because the order of Si and C in a bilayer is reversed.

Six operations remain: the identity, two threefold rotations and three mirrors, the group \(C_{3v}\). Enumeration over all eight atoms of the cell confirms this for hexagonal and quasi-cubic sites of both species.

On the reciprocal vectors, \(R\mathbf b_1=\mathbf b_2-\mathbf b_1\) and \(R\mathbf b_2=-\mathbf b_1\). Hence

\[
R:\ \mathbf M_1\to\mathbf M_2\to\mathbf M_3\to\mathbf M_1 .
\]

The mirror above contains \(\mathbf b_2\), since \(\mathbf b_2\perp\mathbf a_1\). It fixes \(\mathbf M_3\) and exchanges \(\mathbf M_1\) and \(\mathbf M_2\). Each of the other mirrors likewise fixes one valley and exchanges two.

## (b) Define one bound state per valley and find the form of the Hamiltonian between them.

**Solution.** Assign every wavevector to the M point nearest to it in the plane, counting equivalent M points together. This gives three regions \(\Omega_i\). Let \(P_i\) project onto the lowest conduction band with \(\mathbf k\in\Omega_i\). Because \(R\) is a symmetry of the host and cycles the M points,

\[
RP_iR^{-1}=P_{i+1},
\]

with indices taken modulo 3. The donor preserves the site symmetry, so the complete Hamiltonian obeys \(RHR^{-1}=H\).

Let \(\psi_1\) be the normalized lowest state of \(P_1HP_1\) within region 1, assumed bound and nondegenerate. Time reversal, which without spin is complex conjugation, maps \(\mathbf k\) to \(-\mathbf k\) and therefore maps \(\Omega_1\) to itself. Then \(\psi_1^*\) is the same state up to a phase, and the phase can be chosen to make \(\psi_1\) real. Define

\[
\psi_2=R\psi_1,\qquad \psi_3=R\psi_2 .
\]

Since \(R^3=1\) without spin, \(R\psi_3=\psi_1\) and the cycle closes without an extra phase. The three states are real, and they are orthogonal because their regions do not overlap.

In the effective-mass picture \(\psi_i\) is a Bloch function times an envelope. The envelope is anisotropic, but it turns with its valley. Mass anisotropy thus changes all three energies equally.

Write \(H_{ij}=\langle\psi_i|H|\psi_j\rangle\). Inserting \(R\) on both sides leaves a matrix element unchanged, so

\[
H_{11}=H_{22}=H_{33}\equiv D,\qquad H_{12}=H_{23}=H_{31}\equiv\Delta .
\]

\(H\) is Hermitian and real in a real basis, which gives \(H_{21}=H_{12}\) and so on. Therefore

\[
H^{(3)}=\begin{pmatrix}D&\Delta&\Delta\\ \Delta&D&\Delta\\ \Delta&\Delta&D\end{pmatrix}=(D-\Delta)\,I+\Delta\,J,
\]

where every element of \(J\) is 1. The host Hamiltonian is diagonal in \(\mathbf k\) and cannot connect different regions, so \(\Delta\) comes entirely from the donor potential.

## (c) Find the levels, their degeneracies and their symmetry labels.

**Solution.** Each element of \(J^2\) is a sum of three ones, so \(J^2=3J\), and an eigenvalue \(j\) satisfies \(j(j-3)=0\). The trace of \(J\) is 3, so \(j=3\) occurs once and \(j=0\) twice. The levels are

\[
E_{\rm s}=D+2\Delta\quad\text{(singlet)},\qquad E_{\rm d}=D-\Delta\quad\text{(doublet)},
\]

\[
E_{\rm d}-E_{\rm s}=-3\Delta .
\]

The singlet is \((\psi_1+\psi_2+\psi_3)/\sqrt3\). The doublet contains all combinations whose coefficients sum to zero, for example

\[
\frac{2\psi_1-\psi_2-\psi_3}{\sqrt6},\qquad \frac{\psi_2-\psi_3}{\sqrt2}.
\]

The mean energy \((E_{\rm s}+2E_{\rm d})/3\) remains \(D\). If \(\Delta=0\), the three-state matrix is again threefold degenerate, although coupling to states outside it can still separate the singlet from the doublet.

For the labels, let \(\sigma\) be the mirror that fixes valley 3, and let \(\sigma\psi_3=\eta\psi_3\) with \(\eta=\pm1\). For an even 1s envelope, \(\eta\) is the parity of the Bloch function. Using \(\psi_1=R\psi_3\) and \(\sigma R=R^{-1}\sigma\),

\[
\sigma\psi_1=R^{-1}\sigma\psi_3=\eta R^{-1}\psi_3=\eta\psi_2 .
\]

Similarly \(\sigma\psi_2=\eta\psi_1\). The singlet is invariant under \(R\) and acquires \(\eta\) under \(\sigma\): it is \(A_1\) for \(\eta=1\) and \(A_2\) for \(\eta=-1\). The characters of the three-state space are 3, 0 and \(\eta\) for identity, rotation and mirror. Subtracting those of the singlet, 1, 1 and \(\eta\), leaves 2, −1 and 0, which are the characters of \(E\). The manifold is \(A_1+E\) or \(A_2+E\), a singlet and a doublet in both cases.

## (d) Does the result survive when all other states are included?

**Solution.** Let \(P\) project onto the three valley states and \(Q=1-P\). The \(Q\) part of \(H\psi=E\psi\) gives \(Q\psi=(E-QHQ)^{-1}QHP\psi\). Substitution into the \(P\) part yields

\[
H_{\rm eff}(E)=PHP+PHQ\,(E-QHQ)^{-1}QHP .
\]

\(R\) permutes the three states and therefore commutes with \(P\) and \(Q\). Time reversal does so as well. The argument of part (b) then applies to \(H_{\rm eff}\), with energy-dependent \(D(E)\) and \(\Delta(E)\). The levels solve \(E=D(E)+2\Delta(E)\) and \(E=D(E)-\Delta(E)\), and the second still has two independent solutions. The three levels can be recognized as a 1s manifold as long as they stay well separated from the excited donor states.

The size of the correction follows by multiplying a coupling \(W\) by a factor \(\lambda\). Here \(W\) contains all matrix elements that connect different regions with each other or with other bands. At \(\lambda=0\) the three states are eigenstates with energy \(D\). Degenerate perturbation theory gives

\[
E_{\rm s}=D+2\lambda\Delta+O(\lambda^2),\qquad E_{\rm d}=D-\lambda\Delta+O(\lambda^2).
\]

If only the lowest conduction band is kept, the quadratic terms are negative, because every omitted state that couples to the manifold lies above it. Valence-band states lie below the manifold and contribute with the opposite sign.

## (e) Does symmetry decide which level is lower?

**Solution.** No. Changing the signs of the real states, \(\psi_i\to s_i\psi_i\), leaves the product \(H_{12}H_{23}H_{31}=\Delta^3\) unchanged, since each \(s_i\) enters twice. The sign of \(\Delta\) is thus physical, and the potential and the Bloch functions at M together determine it. Two cases show both signs.

*Attraction at the donor site.* For \(V=-g\,\delta(\mathbf r-\mathbf r_0)\), with \(g>0\) and \(\mathbf r_0\) on the rotation axis, \(\psi_1(\mathbf r_0)=\psi_2(\mathbf r_0)=\psi_3(\mathbf r_0)\). Every matrix element of \(V\) is then

\[
V_{ij}=-g\,\psi_1(\mathbf r_0)^2\equiv-w .
\]

The matrix is \(-wJ\). To first order the singlet moves by \(-3w\) and the doublet does not move. Physically, the three amplitudes add at the donor in the singlet and cancel in the doublet. If the Bloch function is odd under the mirrors, it vanishes at \(\mathbf r_0\) and this mechanism is absent.

*Attraction at a triangle centre.* Consider a two-dimensional triangular lattice with one orbital per site, and a potential \(-g\) on each of three sites surrounding a triangle centre. The M-point Bloch functions have the signs \((+,-,+)\), \((+,+,-)\) and \((-,+,+)\) on these sites, each obtained from the previous one by rotation. The scalar product of any two different patterns is −1. With a common envelope amplitude \(f\),

\[
V_{ii}=-3gf^2,\qquad V_{i\ne j}=+gf^2 .
\]

The singlet moves by \(-3gf^2+2gf^2=-gf^2\) and the doublet by \(-3gf^2-gf^2=-4gf^2\). Here the doublet is lower.

For a donor in 4H-SiC the order must come from a microscopic calculation or from experiment. Hexagonal and quasi-cubic sites are not related by symmetry, so each has its own \(D\) and \(\Delta\).

## (f) What protects the doublet, and what splits it?

**Solution.** Suppose first that only the threefold rotation remains. Then \(\Delta\) may be complex, with \(H_{12}=H_{23}=H_{31}=\Delta\) and \(H_{13}=\Delta^*\). Try coefficients \(c_j=\omega^{mj}\), where \(\omega=e^{2\pi i/3}\) and \(m=0,\pm1\). The first row gives

\[
E_m=D+\Delta\omega^m+\Delta^*\omega^{2m}=D+2\,{\rm Re}(\Delta\omega^m),
\]

because \(\omega^{2m}=\omega^{-m}\). With \(\Delta=x+iy\),

\[
E_0=D+2x,\qquad E_{\pm1}=D-x\mp\sqrt3\,y .
\]

The doublet splits by \(2\sqrt3|y|\). Time reversal forces \(y=0\), as in part (b). The mirrors also do so by themselves: \(\sigma\psi_1=\eta\psi_2\) and \(\sigma\psi_2=\eta\psi_1\) give \(H_{12}=H_{21}=H_{12}^*\). With the rotation intact, either symmetry is sufficient.

Now break the rotation by shifting valley 1 by \(\delta\), as a uniaxial strain can. The doublet state \((2\psi_1-\psi_2-\psi_3)/\sqrt6\) has weight \(4/6=2/3\) in valley 1, and \((\psi_2-\psi_3)/\sqrt2\) has none. For \(|\delta|\ll|3\Delta|\) the doublet therefore opens by \(2|\delta|/3\). In the opposite limit, \(|\delta|\gg|3\Delta|\), valley 1 decouples and the other two form levels at \(D+\Delta\) and \(D-\Delta\). A lattice distortion or a nearby defect that removes the threefold axis can also split the doublet, but it may change the couplings between valleys as well as their energies.

The assumption about the minima matters too. If they lay slightly away from M, \(\mathbf k\) and \(-\mathbf k\) would be inequivalent and there would be more than three valleys.

## (g) Check the result on a donor whose full Hamiltonian can be diagonalized.

**Solution.** Take the triangular lattice with lattice constant \(a\), hopping energies \(t_1=400\) meV and \(t_2=200\) meV to first and second neighbours, and \(k_i=\mathbf k\cdot\mathbf a_i\), where \(\mathbf a_1,\mathbf a_2\) are now at 60°:

\[
\begin{aligned}
\varepsilon(\mathbf k)={}&2t_1[\cos k_1+\cos k_2+\cos(k_2-k_1)]\\
&+2t_2[\cos(k_1+k_2)+\cos(2k_2-k_1)+\cos(2k_1-k_2)].
\end{aligned}
\]

Its minima are the three M points. The curvatures there are 600 meV \(a^2\) along ΓM and 1400 meV \(a^2\) across it, so the valleys are clearly anisotropic. The donor potential is \(-C/\sqrt{r^2+a^2}\) with \(C=200\) meV \(a\), plus −100 meV on the donor site and −30 meV on three second neighbours, which lower the symmetry to \(C_{3v}\). These round parameters illustrate the mechanism and do not predict energies for 4H-SiC.

On a periodic lattice of 30 × 30 sites, wavevectors equally near to two or more M points are left out of all three regions. The isolated valley states then give \(D=-46.42\) meV from the band minimum and \(\Delta=-2.82\) meV. The three-state levels are

\[
D+2\Delta=-46.42-5.63=-52.05\ \text{meV},\qquad
D-\Delta=-46.42+2.82=-43.60\ \text{meV}.
\]

Diagonalization of the full Hamiltonian gives a singlet at −53.85 meV and a doublet at −43.94 meV, degenerate to rounding error. The next level is at −11.55 meV, well separated. Both full levels lie below their estimates, as the variational principle requires: the model has a single band, each full level is the lowest of its symmetry type, and each estimate is the mean energy of a trial state of that type. The splitting is 9.91 meV against \(-3\Delta=8.45\) meV, so the three-state value is 15% below the full one. When the coupling between regions is halved from 0.10 to 0.05 of its full strength, the errors of the first-order singlet and doublet energies fall by factors of 4.04 and 3.98, as expected for quadratic errors. Enlarging the lattice to 36 × 36 sites moves the three lowest levels by at most 0.27 meV, and this is not yet the converged shift. On 96 × 96 sites the singlet is at −53.69 meV and the doublet at −43.6 meV, up to 0.36 meV above the values quoted. The splitting is then 10.11 meV, \(D=-46.14\) meV, \(\Delta=-2.91\) meV, and the three-state splitting is 14% below the full one. The finer digits of the 30 × 30 values serve only comparisons on that lattice.

The −100 meV site term alone contributes \(-w=-2.54\) meV to \(\Delta\), about 90% of it. The rest of the potential supplies the remaining −0.28 meV, a small sum because the Coulomb attraction on the donor site and the potential on the other sites contribute with opposite signs and nearly cancel.

With the donor at a triangle centre, the site term divided equally among the three surrounding sites and the second-neighbour term omitted, \(\Delta=+1.04\) meV. The full doublet, at −46.11 meV, now lies below the singlet, at −42.98 meV. On 72 × 72 sites the order is the same, with \(\Delta=+1.07\) meV and levels at −45.81 and −42.60 meV.

For the original donor, an added potential that removes all mirrors but keeps the rotation and time reversal leaves the doublet intact. A circulating imaginary hopping of 30 meV around the donor gives \(y=-2.56\) meV. The formula of part (f) puts the former doublet at \(-43.60\mp4.44\) meV, that is −48.04 and −39.16 meV; the full levels are −48.35 and −40.56 meV. Finally, shifting one valley by 0.50 meV opens the doublet by 0.339 meV, compared with \(2\delta/3=0.333\) meV. The values for the 30 × 30 lattice and the change on going to 36 × 36 are in the numerical output below.

## Numbers as computed

```
4H-SiC: atoms per cell, operations per site: 8 6
Characters E, C3, mirror: 3 0 1
A1, A2, E counts, even Bloch function: (1, 0, 1)
A1, A2, E counts, odd Bloch function: (0, 1, 1)
MODEL: energies in meV from the band minimum, lengths in a
Hoppings, first and second: 400, 200 meV
Coulomb strength: 200 meV a; softening: 1 a
Central-cell, C3v terms: -100, -30 meV
Lattice: 30 x 30 sites; number of minima: 3
Curvature along Gamma-M: 600.0 meV a^2
Curvature perpendicular: 1400.0 meV a^2
Lowest band energy on region borders: 737.5 meV
Valley-state rms radius: 4.721 a
D: -46.4196 meV
Delta: -2.8175 meV
Three-state singlet D+2Delta: -52.0545 meV
Three-state doublet D-Delta: -43.6021 meV
Three-state splitting -3Delta: 8.4524 meV
Full singlet: -53.8521 meV
Full doublet: -43.9427 meV
Full splitting: 9.9094 meV
Next full level: -11.5460 meV
Full doublet mismatch: 9.1e-13 meV
C3 characters, singlet and doublet: 1.0000, -1.0000
Central-cell element -w: -2.5376 meV
Central-cell singlet shift -3w: -7.6127 meV
Coupling scale 0.10, singlet and doublet errors: -0.01473, -0.00366 meV
Coupling scale 0.05, singlet and doublet errors: -0.00364, -0.00092 meV
Error ratios, singlet and doublet: 4.042, 3.983
Triangle centre D, Delta: -44.8584, 1.0386 meV
Triangle centre three-state singlet: -42.7813 meV
Triangle centre three-state doublet: -45.8970 meV
Triangle centre full singlet: -42.9818 meV
Triangle centre full doublet: -46.1098 meV
No mirrors, doublet mismatch: 1.4e-12 meV
Current hopping amplitude: 30 meV
Current Delta, real and imaginary: -2.8175, -2.5633 meV
Current three-state levels: -52.0545, -48.0419, -39.1623 meV
Current full levels: -53.8521, -48.3494, -40.5593 meV
One-valley shift: 0.50 meV
Doublet opening, full: 0.3385 meV
Doublet opening, 2/3 rule: 0.3333 meV
Largest level change, 36 x 36 lattice: 0.27105 meV
```
